# Spin Injection from a Ferromagnet into a Semiconductor through a Resistive Interface: test program

```python
"""Spin injection from a ferromagnet (F) into a semiconductor (N).

Result under test, for the current polarization at the interface:
    P = (beta*r_F + gamma*r_b) / (r_F + r_b + r_N)
beta  : conductivity polarization of F
r_F   : lambda_F / (sigma_F*(1-beta^2)), spin resistance of F (ohm m^2)
r_N   : lambda_N / sigma_N, spin resistance of N (ohm m^2)
r_b, gamma : interface, r_up = 2 r_b (1-gamma), r_down = 2 r_b (1+gamma)
A material is (c_up, c_down, D_up, D_down, tau): c = e^2 dn/dmu for each
spin, D = diffusivity, tau = spin relaxation time. SI units internally.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit

e, kB, hbar, h = const.e, const.k, const.hbar, const.h


def bulk(material):
    """Derived bulk quantities: sigma, beta, spin length, spin resistance."""
    cu, cd, Du, Dd, tau = material
    sigma = cu * Du + cd * Dd
    beta = (cu * Du - cd * Dd) / sigma
    length = np.sqrt(tau * (cu + cd) * Du * Dd / sigma)
    return sigma, beta, length, length / (sigma * (1 - beta**2))


def polarization(beta, rF, rN, rb, gamma):
    return (beta * rF + gamma * rb) / (rF + rb + rN)


def contact_resistance(beta, rF, rN, rb, gamma):
    P = polarization(beta, rF, rN, rb, gamma)
    return rb * (1 - gamma * P) + beta * rF * (beta - P)


def network(layers, contact_edge, rb, gamma):
    """Two-channel resistor network; layers = (thickness, cells, material).
    Returns polarization on every cell edge and total areal resistance."""
    width, s_up, s_dn, flip = [], [], [], []
    for thickness, cells, (cu, cd, Du, Dd, tau) in layers:
        width += [thickness / cells] * cells
        s_up += [cu * Du] * cells
        s_dn += [cd * Dd] * cells
        flip += [cu * cd / ((cu + cd) * tau)] * cells
    width = np.array(width)
    cross = diags(np.array(flip) * width)
    n = len(width)
    blocks, conductances = [], []
    for s, r in ((s_up, 2*rb*(1 - gamma)), (s_dn, 2*rb*(1 + gamma))):
        half = width / (2 * np.array(s))
        R = np.zeros(n + 1)
        R[:-1] += half
        R[1:] += half
        R[contact_edge] += r
        g = 1 / R
        conductances.append(g)
        blocks.append(diags([g[:-1] + g[1:], -g[1:-1], -g[1:-1]],
                            [0, 1, -1]))
    A = bmat([[blocks[0] + cross, -cross],
              [-cross, blocks[1] + cross]], format="csc")
    rhs = np.zeros(2 * n)
    rhs[0], rhs[n] = conductances[0][0], conductances[1][0]
    V = spsolve(A, rhs)
    flows = []
    for g, v in zip(conductances, (V[:n], V[n:])):
        padded = np.concatenate(([1.0], v, [0.0]))
        flows.append(g * (padded[:-1] - padded[1:]))
    total = flows[0] + flows[1]
    return (flows[0] - flows[1]) / total, 1 / total[n // 2]


# ---- closed formulas against the network, free test parameters ----
metal = (3.0, 1.0, 1.0, 0.5, 0.7)
semi = (0.01, 0.01, 5.0, 5.0, 4.0)
sF, bF, lF, rF_t = bulk(metal)
sN, _, lN, rN_t = bulk(semi)
cells, spans = 700, 14
per_length = cells // spans
pair = [(spans * lF, cells, metal), (spans * lN, cells, semi)]
worst_P = worst_R = 0.0
for rb_t, gam_t in ((0, 0), (30, .4), (30, 0), (30, -.4),
                    (.5, -.3), (500, .6)):
    edges, R_total = network(pair, cells, rb_t, gam_t)
    P_net = edges[cells]
    P_form = polarization(bF, rF_t, rN_t, rb_t, gam_t)
    R_net = R_total - spans * lF / sF - spans * lN / sN
    R_form = contact_resistance(bF, rF_t, rN_t, rb_t, gam_t)
    worst_P = max(worst_P, abs(P_net / P_form - 1))
    worst_R = max(worst_R, abs(R_net / R_form - 1))
    # profiles one spin length away from the interface on either side
    assert abs(edges[cells + per_length] - P_form / np.e) < 1e-3
    in_metal = bF + (P_form - bF) / np.e
    assert abs(edges[cells - per_length] - in_metal) < 1e-3
assert worst_P < 3e-3 and worst_R < 3e-3  # grid error of order (h/lambda)^2

# a non-selective resistance makes the injection worse
P_clear = network(pair, cells, 0, 0)[0][cells]
P_plain = network(pair, cells, 30, 0)[0][cells]
assert 0 < P_plain < P_clear

# threshold interface resistance for a chosen polarization


def threshold(target, beta, rF, rN, gamma):
    return (target * (rF + rN) - beta * rF) / (gamma - target)


rb_need = threshold(0.25, bF, rF_t, rN_t, 0.4)
assert abs(network(pair, cells, rb_need, 0.4)[0][cells] - 0.25) < 1e-3

# thin layer with many carriers behind the barrier: extra spin-flip load
thin = (0.2, 0.2, 5.0, 5.0, 4.0)
load_t = 20 * 0.02
stack = [pair[0], (0.02 * lN, 20, thin), pair[1]]
edges, _ = network(stack, cells, 30, 0.4)
P_bar = polarization(bF, rF_t, rN_t / (1 + load_t), 30, 0.4)
assert abs(edges[cells] / P_bar - 1) < 0.01
assert abs(edges[cells + 20] / (P_bar / (1 + load_t)) - 1) < 0.01

# ---- drift in the semiconductor ----


def drift_factor(a):
    """Spin resistance with drift / without; a = e*E*lambda/(kB*T),
    positive for electron injection and negative for extraction."""
    return 1 / (a / 2 + np.sqrt(a * a / 4 + 1))


for a in (1.0, -1.0):
    x = np.linspace(0, 30, 301)
    guess = np.vstack((np.exp(-x), np.exp(-x)))
    sol = solve_bvp(lambda x, y: np.vstack((a*y[0] - y[1], -y[0])),
                    lambda l, r: np.array([l[1] - 1, r[0]]),
                    x, guess, tol=1e-6, max_nodes=20000)
    assert sol.success
    assert abs(sol.y[0, 0] / drift_factor(a) - 1) < 1e-3

# ---- worked example: Fe on n-GaAs, rough typical parameters ----
T = 300.0
kT = kB * T
rho_F, lam_F, beta = 1.0e-7, 8.5e-9, 0.5
n_N, mobility, tau_N = 5.0e22, 0.40, 1.0e-10
rb, gamma, j = 1.0e-7, 0.4, 1.0e5
mass, eps = 0.067 * const.m_e, 12.9 * const.epsilon_0
diff_N = mobility * kT / e
c_half = e**2 * n_N / kT / 2
gaas = (c_half, c_half, diff_N, diff_N, tau_N)
sig_N, _, lam_N, r_N = bulk(gaas)
r_F = rho_F * lam_F / (1 - beta**2)
P0 = polarization(beta, r_F, r_N, 0, 0)
P = polarization(beta, r_F, r_N, rb, gamma)
P_nosel = polarization(beta, r_F, r_N, rb, 0)
rb_half = threshold(gamma / 2, beta, r_F, r_N, gamma)
R_c = contact_resistance(beta, r_F, r_N, rb, gamma)
split = 2 * e * r_N * P * j

# the same example through the network (iron capacitance is arbitrary:
# only conductivity, polarization and spin length matter)
c_Fe = 1e10
Du, Dd = (1 + beta) / (2*rho_F*c_Fe), (1 - beta) / (2*rho_F*c_Fe)
tau_Fe = lam_F**2 * (Du + Dd) / (2 * Du * Dd)
iron = (c_Fe, c_Fe, Du, Dd, tau_Fe)
real_pair = [(spans*lam_F, cells, iron), (spans*lam_N, cells, gaas)]
P_real_net = network(real_pair, cells, rb, gamma)[0][cells]
assert abs(P_real_net - P) < 1e-3

# ---- sizes of neglected effects ----
field = j / sig_N
a_drift = e * field * lam_N / kT
P_drift = polarization(beta, r_F, r_N * drift_factor(a_drift), rb, gamma)
N_c = 2 * (2 * np.pi * mass * kT / h**2)**1.5


def fermi(order, eta):
    return float(mp.re(-mp.polylog(order, -mp.exp(eta))))


eta = brentq(lambda y: fermi(1.5, y) - n_N / N_c, -8, 0)
einstein = fermi(1.5, eta) / fermi(0.5, eta)
P_degen = polarization(beta, r_F, r_N * np.sqrt(einstein), rb, gamma)
P_rF10 = polarization(beta, 10 * r_F, r_N, rb, gamma)
v_th = np.sqrt(8 * kT / (np.pi * mass))
free_path = v_th * mobility * mass / e


def action(E, V, N):
    """WKB exponent through a parabolic depletion barrier of height V."""
    E00 = e * hbar / 2 * np.sqrt(N / (mass * eps))
    u = np.minimum(E / V, 1.0)
    root = np.sqrt(1 - u)
    return V / E00 * (root - u * np.log((1 + root) / np.sqrt(u)))


def depletion(V, N):
    return np.sqrt(2 * eps * V / (e**2 * N))


def fermi_energy(N):
    return hbar**2 * (3 * np.pi**2 * N)**(2 / 3) / (2 * mass)


V_t, N_t, E_t = 0.9 * e, 8e24, 0.2 * e
W_t = depletion(V_t, N_t)
turn = 1 - np.sqrt(E_t / V_t)
direct = quad(lambda u: 2 * W_t / hbar * np.sqrt(
    2 * mass * max(V_t * (1 - u)**2 - E_t, 0)), 0, turn)[0]
assert abs(direct / action(E_t, V_t, N_t) - 1) < 1e-5


def tunnel_resistance(N, barrier):
    EF = fermi_energy(N)
    V = barrier + EF
    E = np.linspace(1e-7, 1, 20001) * (V + 20 * kT)
    current = np.exp(-action(E, V, N)) * expit((EF - E) / kT)
    return h**3 / (4*np.pi * e**2 * mass * trapezoid(current, E))


doping = {}
for phi in (0.8, 0.6):
    doping[phi] = 10**brentq(lambda q: np.log(
        tunnel_resistance(10**q, phi * e) / rb), 23.5, 26)
N_plus = doping[0.8]
V_plus = 0.8 * e + fermi_energy(N_plus)
W_plus = depletion(V_plus, N_plus)
peak_field = 2 * V_plus / (e * W_plus)
richardson = 4 * np.pi * e * mass * kB**2 / h**3
r_therm = kB / (e * richardson * T) * np.exp(0.8 * e / kT)
dos_plus = 1.5 * N_plus / fermi_energy(N_plus)
load = dos_plus * 1e-9 / (n_N / kT * lam_N)
P_past = polarization(beta, r_F, r_N/(1+load), rb, gamma) / (1 + load)

# ---- printed numbers ----
cm2 = 1e4  # ohm m^2 to ohm cm^2
print(f"test: worst relative error of P = {worst_P:.1e}")
print(f"test: worst relative error of R_c = {worst_R:.1e}")
print("INPUTS (rough typical values)")
print(f"temperature = {T:.0f} K")
print(f"Fe resistivity = {rho_F*1e8:.1f} uohm cm")
print(f"Fe spin length = {lam_F*1e9:.1f} nm")
print(f"Fe beta = {beta:.2f}; interface gamma = {gamma:.2f}")
print(f"GaAs electron density = {n_N*1e-6:.1e} cm^-3")
print(f"GaAs mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"GaAs spin lifetime = {tau_N*1e9:.2f} ns")
print(f"GaAs mass = {mass/const.m_e:.3f} m_e")
print(f"GaAs permittivity = {eps/const.epsilon_0:.1f} eps0")
print(f"interface r_b = {rb*cm2:.1e} ohm cm2")
print(f"current density = {j*1e-4:.1f} A/cm2")
print("RESULTS")
print(f"GaAs diffusivity = {diff_N*1e4:.1f} cm2/s")
print(f"GaAs conductivity = {sig_N*1e-2:.2f} S/cm")
print(f"GaAs spin length = {lam_N*1e9:.0f} nm")
print(f"r_F = {r_F*cm2:.3e} ohm cm2")
print(f"r_N = {r_N*cm2:.3e} ohm cm2")
print(f"r_N/r_F = {r_N/r_F:.3e}")
print(f"P, transparent contact = {P0:.3e}")
for value in (1e-8, 1e-7, 1e-6, 1e-5, 1e-4):
    p = polarization(beta, r_F, r_N, value / cm2, gamma)
    print(f"P at r_b = {value:.0e} ohm cm2: {p:.5f}")
print(f"P at example r_b = {P:.5f} (network {P_real_net:.5f})")
print(f"P at example r_b but gamma = 0: {P_nosel:.3e}")
print(f"r_b needed for P = gamma/2: {rb_half*cm2:.3e} ohm cm2")
print(f"contact resistance R_c = {R_c*cm2:.3e} ohm cm2")
print(f"contact voltage = {R_c*j*1e3:.2f} mV")
print(f"spin splitting in GaAs at x=0 = {split/e*1e3:.4f} meV")
print(f"spin density / electron density = {split/(2*kT):.2e}")
need = rho_F * lam_F / r_N
print(f"1-beta^2 needed for r_F = r_N: {need:.2e}")
print("NEGLECTED EFFECTS")
print(f"thermal voltage kT/e = {kT/e*1e3:.2f} mV")
print(f"field in GaAs = {field*1e-2:.3f} V/cm")
print(f"drift: r_N factor {drift_factor(a_drift):.5f}")
print(f"drift: change of P = {P_drift-P:.1e}")
print(f"degeneracy: Einstein-ratio factor = {einstein:.4f}")
print(f"degeneracy: change of P = {P_degen-P:.1e}")
print(f"ten times larger r_F: change of P = {P_rF10-P:.1e}")
print(f"GaAs mean free path = {free_path*1e9:.0f} nm")
for phi, N in doping.items():
    print(f"WKB doping for r_b, {phi:.1f} eV barrier: {N*1e-6:.1e} cm^-3")
print(f"depletion width, 0.8 eV barrier = {W_plus*1e9:.1f} nm")
print(f"peak barrier field = {peak_field*1e-8:.1f} MV/cm")
print(f"thermionic-only resistance = {r_therm*cm2:.1e} ohm cm2")
print(f"spin load of 1 nm undepleted doped layer = {load:.4f} /r_N")
print(f"P past that 1 nm layer = {P_past:.4f}")
print("finished without a failed check")
```

Output:

```
test: worst relative error of P = 6.7e-05
test: worst relative error of R_c = 5.0e-05
INPUTS (rough typical values)
temperature = 300 K
Fe resistivity = 10.0 uohm cm
Fe spin length = 8.5 nm
Fe beta = 0.50; interface gamma = 0.40
GaAs electron density = 5.0e+16 cm^-3
GaAs mobility = 4000 cm2/Vs
GaAs spin lifetime = 0.10 ns
GaAs mass = 0.067 m_e
GaAs permittivity = 12.9 eps0
interface r_b = 1.0e-03 ohm cm2
current density = 10.0 A/cm2
RESULTS
GaAs diffusivity = 103.4 cm2/s
GaAs conductivity = 32.04 S/cm
GaAs spin length = 1017 nm
r_F = 1.133e-11 ohm cm2
r_N = 3.173e-06 ohm cm2
r_N/r_F = 2.800e+05
P, transparent contact = 1.786e-06
P at r_b = 1e-08 ohm cm2: 0.00126
P at r_b = 1e-07 ohm cm2: 0.01222
P at r_b = 1e-06 ohm cm2: 0.09584
P at r_b = 1e-05 ohm cm2: 0.30364
P at r_b = 1e-04 ohm cm2: 0.38770
P at example r_b = 0.39873 (network 0.39873)
P at example r_b but gamma = 0: 5.649e-09
r_b needed for P = gamma/2: 3.173e-06 ohm cm2
contact resistance R_c = 8.405e-04 ohm cm2
contact voltage = 8.41 mV
spin splitting in GaAs at x=0 = 0.0253 meV
spin density / electron density = 4.89e-04
1-beta^2 needed for r_F = r_N: 2.68e-06
NEGLECTED EFFECTS
thermal voltage kT/e = 25.85 mV
field in GaAs = 0.312 V/cm
drift: r_N factor 0.99939
drift: change of P = 7.7e-07
degeneracy: Einstein-ratio factor = 1.0405
degeneracy: change of P = -2.5e-05
ten times larger r_F: change of P = 1.0e-08
GaAs mean free path = 63 nm
WKB doping for r_b, 0.8 eV barrier: 7.1e+18 cm^-3
WKB doping for r_b, 0.6 eV barrier: 3.8e+18 cm^-3
depletion width, 0.8 eV barrier = 14.2 nm
peak barrier field = 1.4 MV/cm
thermionic-only resistance = 9.8e+05 ohm cm2
spin load of 1 nm undepleted doped layer = 0.0269 /r_N
P past that 1 nm layer = 0.3883
finished without a failed check
```
